Ternary oxide stability from a one-dimensional hull at fixed oxygen potential

**The wrong divisor**

Take a model metal M whose dioxide MO₂ lies on silicon at an oxygen potential of −4.0 eV per atom. From the formation energy of each candidate phase, subtract the oxygen potential once for every oxygen atom. If the resulting energies are divided by the total number of atoms in each phase and a convex hull is drawn against the silicon fraction of the cations, the hull reads MO₂ | MSi | MSi₂ | Si. It predicts that the oxide cannot rest on silicon without a silicide between them. With the same energies but the right divisor, the hull reads MO₂ | Si, and the contact is stable. The error lies in the normalisation: oxygen is exchanged with a reservoir, so it may not be counted among the conserved atoms.

**Definitions and the reduction**

A formula unit of phase j contains m_j atoms of M, s_j of Si and o_j of O. "Cations" below means M plus Si atoms, also in silicides. G_j is the free energy of formation per formula unit from solid M, solid Si and O₂ gas at 1 bar, all at the same temperature. The oxygen potential μ is counted per atom from half an O₂ molecule in that gas. Phases are stoichiometric and bulk, both elements are in the list, and accidental coexistence of four phases is excluded.

Let the amounts of M and Si be fixed at n_M and n_Si while oxygen flows freely. With a_j formula units of phase j, equilibrium minimises

Ω = Σ a_j (G_j − μ o_j)

under Σ a_j m_j = n_M and Σ a_j s_j = n_Si. Define

N_j = m_j + s_j,  x_j = s_j/N_j,
φ_j(μ) = (G_j − μ o_j)/N_j,
w_j = a_j N_j/(n_M + n_Si).

Adding the two constraints gives Σ w_j = 1. Dividing the silicon constraint by n_M + n_Si gives Σ w_j x_j = X, the overall silicon fraction. The objective becomes

Ω/(n_M + n_Si) = Σ w_j φ_j.

This is the lowest weighted mean of φ at a given mean x, which is the lower convex hull of the points (x_j, φ_j). With all atoms in the divisor, the weights would be a_j(N_j + o_j), whose sum is not conserved, and the lever rule in x would fail.

**Equivalence with the ternary hull**

In the closed ternary system, phase j is a vertex of the full hull if potentials μ_M, μ_Si and μ exist with

m_j μ_M + s_j μ_Si + o_j μ = G_j,
m_k μ_M + s_k μ_Si + o_k μ < G_k for every other k.

For a phase with N_k > 0, move the oxygen term to the right and divide by N_k:

(1 − x_k) μ_M + x_k μ_Si < φ_k(μ).

The left side is a straight line in x. The ternary plane has become a line that touches the one-dimensional hull at j alone. Oxygen gas has N = 0 and cannot be plotted; its inequality is 2μ < 0. Hence a hull vertex occupied by a single phase at μ < 0 is a ternary vertex.

Conversely, let j be a ternary vertex other than O₂. Change μ by a small δμ and choose changes of the other potentials so that

m_j δμ_M + s_j δμ_Si = −o_j δμ.

This can be solved because N_j > 0. The strict inequalities, finite in number, survive a small enough change. The phase therefore appears on the one-dimensional hull over an interval of nonzero length. It appears in one interval only, because the allowed potentials form a convex set and its projection on the μ axis is convex.

For a tie-line between phases i and j, two equalities hold. The remaining freedom is a change of potentials orthogonal to both composition vectors, hence along their cross product. Its oxygen component is

m_i s_j − s_i m_j = N_i N_j [(1 − x_i)x_j − x_i(1 − x_j)] = N_i N_j (x_j − x_i).

If x_i ≠ x_j, μ can vary along the tie-line, and the phases are neighbours on an open interval. If x_i = x_j, as for M₃O and MO₂, the tie-line points at the oxygen corner and exists at one value of μ. In the other direction, the line through two neighbours inside such an interval touches no third phase, so the pair is a ternary tie-line.

**The algorithm**

At one value of μ, compute x and φ, keep the lowest φ at each x, and sort by x. For successive points a, b, c, point b lies below the chord from a to c if

φ_b < φ_a + (φ_c − φ_a)(x_b − x_a)/(x_c − x_a).

Multiplication by the positive number x_c − x_a gives the test for keeping b:

(x_b − x_a)(φ_c − φ_a) − (φ_b − φ_a)(x_c − x_a) > 0.

If b fails, remove it and test the preceding point again. Sorting sets the cost, of order n log n for n phases.

To find every change of the hull, note that the test changes sign only where three points are collinear. Then the determinant with rows (1, x, φ) vanishes. Multiply each row by its N, which gives rows (N, s, G − μo), and subtract the second column from the first, which gives (m, s, G − μo). The determinant is linear in its last column, so

μ = det(m, s, G)/det(m, s, o).

If two of the three phases share the same x, this is the condition that their φ are equal, so replacement at fixed x is covered. A zero denominator gives no isolated crossing. Sort the roots below zero, append zero, and evaluate one hull between successive values and one below the lowest. With rational input energies all signs can be decided in rational arithmetic, without a tolerance.

For a = MO₂, b = Si, c = MSi₂, expansion of the determinant with last column q gives q_c − 2q_b − q_a. Therefore

μ = [−1.8 − 0 − (−10.0)]/(0 − 0 − 2) = −4.10 eV.

The cofactors (−1, −2, 1) are the coefficients of a reaction balanced in M and Si. In general, with coefficients ν_j,

μ = Σ ν_j G_j / Σ ν_j o_j.

**A worked hull**

The model is set at 1000 K, where kT = 0.08617 eV. The energies that matter most, in eV per formula unit, are MO₂ −10.0, SiO₂ −7.6, MSiO₄ −17.7, MSi₂ −1.8 and MSi −1.5. All thirteen condensed phases are listed in the numerical output. At μ = −4.0 eV,

φ(MO₂) = −10.0 + 2 × 4.0 = −2.00 eV,
φ(MSiO₄) = (−17.7 + 4 × 4.0)/2 = −0.85 eV,
φ(MSi₂) = −1.8/3 = −0.60 eV.

The line from MO₂ to silicon is −2(1 − x) eV. At x = 1/2 it is −1.00 eV, so the silicate lies 0.15 eV per cation above it. At x = 2/3 it is −0.667 eV, so the disilicide lies 0.067 eV above. Division by all atoms would move MO₂ to −0.667 eV and leave the disilicide at −0.60 eV. The line at x = 2/3 would then be only −0.222 eV, and the false silicide would appear.

The sweep has two simple limits. Below −5.40 eV no oxide survives, and the hull is the binary one, M | M₂Si | MSi | MSi₂ | Si. Between −3.80 eV and zero it is MO₂ | MSiO₄ | SiO₂. These three have two oxygen atoms per cation, so a change of μ moves their φ equally and leaves their relative heights unchanged: this is the ordinary pseudobinary oxide diagram. In between, the silicides are lost in order of increasing silicon content, M₂Si at −4.80, MSi at −4.40 and MSi₂ at −4.10 eV.

**Verification by the full hull**

The independent construction plots energy per atom e against atomic fractions c in three dimensions. Each lower triangle lies in the plane

e = c_M μ_M + c_Si μ_Si + c_O μ,

so its height at the oxygen corner, c_O = 1, is the oxygen potential. The full hull gave the same nine stable condensed phases and the same twelve tie-lines of unequal x as the sweep. Its seven triangles without O₂ lie at the seven breakpoints, from −5.40 to −3.80 eV, and the two with O₂ lie at zero.

The comparison was repeated for 20 random systems containing 220 condensed phases, elements included. Phases, tie-lines and triangle potentials agreed in every system. Since 193 of these phases were stable, the rejection of unstable phases was tested on only 27.

**Open and closed distances**

The height above the one-dimensional hull is the energy released when oxygen may enter or leave. It is not the energy of decomposition in a closed system. Let h(x, μ) be the hull height. For any allowed potentials, and any mixture a_k with the composition of phase i,

m_i μ_M + s_i μ_Si + o_i μ = Σ a_k (m_k μ_M + s_k μ_Si + o_k μ) ≤ Σ a_k G_k.

Equality is reached by the plane of the ternary triangle that contains the composition. The closed mixture energy is thus the largest allowed value of the left side. At fixed μ, the largest value of its first two terms is N_i h(x_i, μ). Subtracting from G_i gives the closed distance

D_i = min over μ ≤ 0 of N_i [φ_i(μ) − h(x_i, μ)].

The hull h is a minimum of functions linear in μ, hence concave, so the bracket is convex and piecewise linear. Below the lowest breakpoint the hull contains no oxygen and the bracket cannot rise with μ. It is therefore enough to examine the breakpoints and μ = 0.

The monoxide MO shows the difference. At −4.0 eV it lies 1.10 eV above the hull, mostly because it can take up oxygen. At −4.92 eV the distance falls to its minimum,

(−4.90 + 4.92) − (−10.00 + 9.84) = 0.18 eV,

which is the energy of closed decomposition into M₃O and MO₂. Direct minimisation over mixtures by linear programming agreed with the formula within 2 × 10⁻⁶ eV for every condensed phase of the example and of the random systems.

**The ceiling**

For μ > 0 the one-dimensional hull can contain phases absent from the ternary hull with O₂ at 1 bar. MO₃, with G = −9.8 eV, displaces MO₂ when −9.8 − 3μ < −10.0 − 2μ, that is, when μ > 0.20 eV. This is a real prediction for a stronger reservoir. When the O₂ phase in the ternary hull was raised to μ = 0.30 eV, MO₃ appeared there too.

For an ideal gas the volume per molecule is kT/p. Integrating it over pressure and halving for one atom gives

μ = ½ kT ln(p/1 bar).

The value 0.20 eV corresponds to about 104 bar.

**The interface window and its errors**

MO₂ and silicon coexist between two reactions:

MSi₂ + O₂ → MO₂ + 2Si,  μ_low = (−10.0 + 1.8)/2 = −4.10 eV,
MO₂ + Si + O₂ → MSiO₄,  μ_high = (−17.7 + 10.0)/2 = −3.85 eV.

The width is

μ_high − μ_low = [G(MSiO₄) + G(MSi₂) − 2G(MO₂)]/2 = 0.25 eV.

The bracket is the free energy, 0.50 eV, of the closed reaction 2MO₂ + 3Si → MSi₂ + MSiO₄. With the other energies held fixed, the contact is lost once G(MSi₂) falls below −2.30 eV. At −2.25 eV both hulls kept the MO₂–Si tie-line; at −2.35 eV both had lost it.

If each input energy may err by ε and the elements are exact references, a breakpoint obeys

|δμ| ≤ ε Σ′|ν_j| / |Σ ν_j o_j|,

where the prime omits the elements. Reactions that transfer little oxygen are therefore ill-conditioned. As long as the same phases set the edges, each edge moves by at most (1 + 1)ε/2 = ε and the width by at most (1 + 1 + 2)ε/2 = 2ε. For ε = 0.1 eV the least favourable signs reduce the width from 0.25 to 0.05 eV.

Errors of the model itself are of similar size:

- Interface energy. An extra 0.5 J/m² on a silicate layer 1 nm thick, with 0.07 nm³ per formula unit, costs 0.5 × 0.07/1 × 10⁻¹⁸ J = 0.22 eV per unit. The silicate then lies above MO₂ + SiO₂ and disappears. The upper edge moves to −3.80 eV, where SiO₂ forms, if the SiO₂ layer carries no such cost.
- Cation disorder. Ideal random mixing of equal numbers of M and Si gains at most 2kT ln 2 = 0.12 eV per silicate unit. This lowers the upper edge to −3.91 eV.
- Temperature. The entropy of O₂ is 1.26 meV/K per atom. Its contribution raises both edges by about 0.13 eV for 100 K of heating, before solid entropies are included. It cancels from the width, since the closed reaction contains no gas.

**Reading the window for a real stack**

The parameters are rough values in the regime of hafnium or zirconium oxide on silicon near 1000 K; they are not data for either metal. An error of a few tenths of an eV in the silicide energy would be comparable with the 0.50 eV margin, so the model does not decide the stability of either real contact. The window corresponds to O₂ pressures of about 4 × 10⁻³⁹ to 1 × 10⁻³⁶ Torr. Such numbers express a chemical potential, not a population of molecules. Oxygen at 10⁻¹⁰ Torr has μ = −1.28 eV, where the model hull is MO₂ | MSiO₄ | SiO₂. At equilibrium even that vacuum would oxidise the silicon. In a pumped chamber at 1000 K, however, bare silicon can release the arriving oxygen as SiO gas, so it may be etched without growing an oxide. The window can describe a buried interface with its own local potential, if oxygen arrives slowly enough. Real gate layers are about a nanometre to a few nanometres thick, which breaks the bulk assumption; the interface estimate above moves the upper edge by 0.05 eV if only the silicate carries the extra cost, and by more if SiO₂ carries one too.

An exposed silicon surface has a further exit, SiO gas. With a rough formation free energy of −1.9 eV, equilibrium with solid silicon at the upper edge requires

ln(p/1 bar) = (μ_high + 1.9 eV)/kT = −1.95/0.08617 = −22.6,

or 1.1 × 10⁻⁷ Torr. The one-way flux of an ideal gas is p/√(2πm_SiO kT), with m_SiO the mass of the molecule. If every molecule leaves and none returns, silicon with 50 atoms per nm³ recedes by 0.22 nm/min. This is an upper bound at that potential for the assumed free energy. Reaching it requires one oxygen atom for every SiO molecule that leaves. O₂ gas at about 10⁻³⁶ Torr cannot supply them, so they must come from another source, such as the neighbouring oxide, and a slow supply lowers the loss. Bulk stability of the MO₂–Si contact is therefore not by itself a licence for a long vacuum anneal of uncovered silicon. A gas-tight layer would suppress the loss.

Numbers as computed

```
T = 1000 K; kT = 0.08617 eV; 1 bar = 750.06 Torr
Phase: x; G eV/fu; phi and open distance at mu=-4.0 eV,
  both eV/(M+Si); closed distance eV/fu
M       0.000    0.00   0.0000   2.0000  0.0000
Si      1.000    0.00   0.0000   0.0000  0.0000
M3O     0.000   -5.40  -0.4667   1.5333  0.0000
MO      0.000   -4.90  -0.9000   1.1000  0.1800
MO2     0.000  -10.00  -2.0000   0.0000  0.0000
MO3     0.000   -9.80   2.2000   4.2000  0.2000
SiO     1.000   -3.30   0.7000   0.7000  0.5000
SiO2    1.000   -7.60   0.4000   0.4000  0.0000
MSiO4   0.500  -17.70  -0.8500   0.1500  0.0000
M2SiO6  0.333  -27.50  -1.1667   0.1667  0.2000
M2Si    0.333   -1.90  -0.6333   0.7000  0.0000
MSi     0.500   -1.50  -0.7500   0.2500  0.0000
MSi2    0.667   -1.80  -0.6000   0.0667  0.0000
Oxygen potential interval (eV per O): hull phases
-inf to -5.400: M | M2Si | MSi | MSi2 | Si
-5.400 to -4.920: M3O | M2Si | MSi | MSi2 | Si
-4.920 to -4.800: MO2 | M2Si | MSi | MSi2 | Si
-4.800 to -4.400: MO2 | MSi | MSi2 | Si
-4.400 to -4.100: MO2 | MSi2 | Si
-4.100 to -3.850: MO2 | Si
-3.850 to -3.800: MO2 | MSiO4 | Si
-3.800 to 0.000: MO2 | MSiO4 | SiO2
Ternary triangles: oxygen potential (eV per O)
M + M2Si + M3O: -5.400
M2Si + M3O + MO2: -4.920
M2Si + MO2 + MSi: -4.800
MO2 + MSi + MSi2: -4.400
MO2 + MSi2 + Si: -4.100
MO2 + MSiO4 + Si: -3.850
MSiO4 + Si + SiO2: -3.800
MO2 + MSiO4 + O2: 0.000
MSiO4 + O2 + SiO2: 0.000
Stable condensed phases 9; tie-lines of unequal x 12
Random test: 20 systems, 220 phases, 193 stable
MO2|Si window: -4.100 to -3.850 eV; width 0.250 eV
Window pressure: 3.54e-39 to 1.17e-36 Torr
Closed reaction: 0.500 eV; limiting G(MSi2) -2.300 eV
All-atom divisor at -4.0 eV (wrong): MO2 | MSi | MSi2 | Si
MO3 appears above 0.200 eV = 103.7 bar (ideal gas)
At 1e-10 Torr: mu -1.277 eV; MO2 | MSiO4 | SiO2
Input errors 0.1 eV: worst width 0.050 eV
Layer inputs: 0.5 J/m2, 1.0 nm, 0.07 nm3/fu
Layer cost 0.218 eV/fu; upper edge -3.800 eV
Mixing gain at most 0.119 eV/fu; upper edge -3.910 eV
O2 entropy 1.260 meV/K per O; 100 K gives 0.126 eV
SiO gas: rough G -1.9 eV; pressure at upper edge 1.1e-07 Torr
Exposed Si loss at most 0.22 nm/min (density 50 atoms/nm3)
```
